Angular aliasing on a ring of equally spaced sites

I measure a quantity f on one circle of a wafer and want to know what N equally spaced readings determine about its variation around that circle. The angle θ runs counterclockwise from a fixed reference direction and is in radians unless I give degrees. There are N ≥ 3 sites, at

θⱼ = θ₀ + 2πj/N,   j = 0, 1, …, N − 1,

so θ₀ is the offset of the whole ring of sites. A reading is the value at a point, yⱼ = f(θⱼ), and is free of noise except where I add noise explicitly. The pattern is real, and I write it as

f(θ) = Σₘ c(m) exp(imθ),

where m runs over all integers and c(−m) is the complex conjugate of c(m). I require Σₘ |c(m)| to be finite, which lets me reorder sums and integrate term by term. The terms m and −m together form the harmonic of order m ≥ 1, namely A(m) cos(mθ + φ(m)), with c(m) = ½A(m) exp(iφ(m)). The coefficient c(0) is the true mean around the ring.

Problem 1. Two harmonics with the same readings

Show that, for any integer k, the harmonic A cos(mθ + φ) gives the same N readings as a harmonic of order |m − kN| with the same amplitude. Find the phase of that harmonic, and find how it moves when the pattern is turned.

Solution. I split the order as m = (m − kN) + kN. At site j the second part contributes kNθⱼ = kNθ₀ + 2πkj to the argument, and the whole turns 2πkj drop out of the cosine. Hence

cos(mθⱼ + φ) = cos((m − kN)θⱼ + φ + kNθ₀).

If m − kN is negative I reverse the sign of the whole argument, which leaves the cosine unchanged. With s = +1 for m ≥ kN and s = −1 for m < kN, the result is

A cos(mθⱼ + φ) = A cos(m′θⱼ + φ′),
m′ = |m − kN|,   φ′ = s(φ + kNθ₀).   (1)

The phase φ′ contains no j, so one phase serves at every site. No calculation on the readings can tell the two harmonics apart, and I call each an alias of the other. For m′ = 0 the alias is the constant A cos(φ + kNθ₀).

Taking for kN the multiple of N nearest to m gives the lowest alias, which I call the folded order:

a(m) = minimum over k of |m − kN|,   0 ≤ a(m) ≤ N/2.   (2)

I say that orders with the same folded order belong to one class. The class of a consists of a, N − a, N + a, 2N − a, 2N + a and so on.

Turning the pattern counterclockwise by β, with the sites left in place, replaces φ by φ − mβ. By (1), φ′ then changes by −smβ. For m′ > 0 this is a turn of the alias through smβ/m′, in the same sense as the pattern if s = +1 and in the opposite sense if s = −1.

Problem 2. What the Fourier coefficients of the readings contain

For integer p define

C(p) = (1/N) Σⱼ yⱼ exp(−ipθⱼ).

Express C(p) through the true coefficients, and show that N consecutive C(p) hold all the information in the readings.

Solution. I first need, for integer q, the sum

S(q) = (1/N) Σⱼ exp(2πiqj/N).

If N divides q, every term is 1. Otherwise the ratio z = exp(2πiq/N) differs from 1 while its Nth power equals 1, so the geometric sum (z^N − 1)/(z − 1) vanishes. Therefore

S(q) = 1 if N divides q, and S(q) = 0 otherwise.   (3)

Inserting the series for f into the definition of C(p) gives

C(p) = Σₘ c(m) exp(i(m − p)θ₀) S(m − p).

The terms that survive have m = p + kN, and so

C(p) = Σₖ c(p + kN) exp(ikNθ₀),   (4)

with k running over all integers. Each measured coefficient is the sum of the true coefficients of a whole class, each multiplied by a phase factor set by the offset. The terms with negative p + kN are conjugates of coefficients of positive order, which reproduces the phase reversal s = −1 in (1).

The argument that gave (3) also shows that the sum of exp(ip(θⱼ − θₗ)) over any N consecutive values of p is N for j = l and zero for two different sites. Applying this once to the sum of C(p) exp(ipθⱼ) and once to the sum of |C(p)|², I get

yⱼ = Σₚ C(p) exp(ipθⱼ),   (1/N) Σⱼ yⱼ² = Σₚ |C(p)|²,   (5)

where p takes N consecutive values. The readings can thus be rebuilt from these C(p). Two patterns give the same readings if and only if their class sums (4) agree.

Problem 3. The orders that can be resolved

Suppose all I know beforehand is that f contains no order above M. Show that the readings determine f if and only if M < N/2. Examine the order N/2 separately.

Solution. Let M < N/2 and |p| ≤ M. For any k ≠ 0,

|p + kN| ≥ N − M > M,

so every term of (4) except k = 0 vanishes and C(p) = c(p). The mean and every amplitude and phase follow from the readings, whatever the offset.

For M ≥ N/2 I construct a nonzero pattern that is allowed by the premise and reads zero at every site. If N is even, I take

h(θ) = sin(N(θ − θ₀)/2),

which has order N/2 and takes the values sin(πj) = 0. If N is odd, the integer M is at least (N + 1)/2, and I take

h(θ) = cos((N + 1)(θ − θ₀)/2) − cos((N − 1)(θ − θ₀)/2).

This equals −2 sin(N(θ − θ₀)/2) sin((θ − θ₀)/2), so it too vanishes at the sites. In either case I can add any multiple of h to f without changing a reading, and f is not determined.

For even N, a harmonic of order N/2 gives

yⱼ = (−1)ʲ A cos(Nθ₀/2 + φ).   (6)

The readings fix one combination of its two unknowns A and φ. Depending on the phase, the size of the alternation lies anywhere between zero and A.

The limit N/2 belongs to the premise that every order up to M may be present. If an order below N/2 shares its class with a higher order that is present, (4) returns their sum, and the low order is not resolved either. If instead I know beforehand that an order m is the sole member of its class in the pattern, and 0 < a(m) < N/2, then (4) with p = m has a single term and gives c(m), even for m above N/2. In that case the prior knowledge supplies the order, and the readings supply its amplitude and phase.

Problem 4. The ring mean and the variance components

Find how aliasing enters the mean ȳ of the readings and their variance W = (1/N) Σⱼ (yⱼ − ȳ)², which I define with the divisor N. Compare W with the true variance V, the average of (f − c(0))² over the circle.

Solution. The mean is C(0). Pairing k with −k in (4) gives

ȳ = c(0) + Σ A(kN) cos(kNθ₀ + φ(kN)),   (7)

summed over k ≥ 1. The error of the mean comes from the orders N, 2N, 3N, … and from no others.

Orthogonality of the harmonics on the full circle gives V = ½ Σ A(m)², summed over m ≥ 1. For the readings, I subtract ȳ² = |C(0)|² from the second relation in (5), which leaves W as the sum of |C(p)|² over p = 1, …, N − 1. In V the harmonics add as squares. In W the members of a class add as complex amplitudes before the square is taken.

To see the effect I take two harmonics, A cos(aθ + φ) and A′ cos((a + N)θ + ψ), with 0 < a < N/2. By (4),

C(a) = ½[A exp(iφ) + A′ exp(i(ψ + Nθ₀))].

The coefficient C(N − a) has the same modulus and the rest vanish, so

W = ½(A² + A′²) + AA′ cos(ψ − φ + Nθ₀).   (8)

The first term is V. The second is an interference term that depends on the offset. For A = A′ it lets W take any value from zero to twice the true variance.

Now let every wafer carry the same general pattern, and let θ₀ be drawn uniformly from the circle for each wafer. Equation (4) is a Fourier series in θ₀ whose terms have distinct frequencies kN, so the average of |C(p)|² over θ₀ is Σₖ |c(p + kN)|². Summing over p = 1, …, N − 1 collects every order that is not a multiple of N. With U = ½ Σ A(kN)², summed over k ≥ 1, this and (7) give

average of W = V − U,   variance of ȳ = U.   (9)

The part U of the variance within the ring is thereby recorded as variance between wafers, although the wafers are identical.

Problem 5. A run-to-run controller that acts on an alias

I assume an actuator that adds the pure harmonic u exp(iaθ) + complex conjugate to a fixed pattern f, with 0 < a < N/2. After each run the controller subtracts from u a real gain G times the coefficient of order a measured in that run. Starting from u₀ = 0, with the sites fixed, find the final state and the changes in V and W.

Solution. Let C(a) be the measured coefficient of f alone. The added harmonic has an order below N/2, so by Problem 3 it contributes uᵣ to the measurement in run r. The update is

uᵣ₊₁ = uᵣ − G(C(a) + uᵣ).

The measured coefficient C(a) + uᵣ is multiplied by 1 − G in each run, which gives

uᵣ = −C(a)[1 − (1 − G)ʳ].

For 0 < G < 2 this tends to −C(a), and the measured coefficient tends to zero. I write C(a) = c(a) + E, where E is the sum of the terms with k ≠ 0 in (4). The true coefficient of order a ends at c(a) − C(a) = −E. The other true harmonics are unchanged, and so are the measured coefficients of the other classes. The order a contributes twice the squared modulus of its coefficient to each variance, so

change in W = −2|C(a)|²,
change in V = 2|E|² − 2|c(a)|².   (10)

The variance of the readings cannot rise under this control. The true variance rises whenever |E| > |c(a)|, because the controller has replaced the original harmonic by the negative of the alias. The gain sets the rate of approach and does not enter (10).

Problem 6. Separating two members of a class with a second pass

Suppose the class of a, with 0 < a < N/2, contains just the orders a and a + N. I measure once with θ₀ = 0 and once with θ₀ = δ, leaving the pattern in place. Recover both coefficients. If each reading has an independent error of zero mean and variance σ², find the δ that minimises the error of the result.

Solution. I call the two measured coefficients of order a C₁ and C₂. By (4),

C₁ = c(a) + c(a + N),
C₂ = c(a) + c(a + N) exp(iNδ).

If Nδ is a multiple of 2π, the second pass visits the same sites and the two equations coincide. For any other δ,

c(a + N) = (C₂ − C₁)/(exp(iNδ) − 1),
c(a) = (C₁ exp(iNδ) − C₂)/(exp(iNδ) − 1).   (11)

Each of C₁ and C₂ is a sum of N readings with weights of modulus 1/N, so its error has mean squared modulus σ²/N. The two errors are independent, and each numerator in (11) therefore has an error of mean squared modulus 2σ²/N. The squared modulus of the denominator is 4 sin²(Nδ/2). For either coefficient,

mean squared modulus of the error = σ²/(2N sin²(Nδ/2)).   (12)

This is least, σ²/(2N), for δ = π/N, a turn of half the site spacing. The two passes then form one equally spaced ring of 2N sites, and the estimate of c(a) is ½(C₁ + C₂). For a general pattern this half sum removes the terms of (4) with odd k and keeps those with even k, which is (4) written for 2N sites.

Problem 7. A pattern that repeats Z times around the ring

Let f(θ) = F(Zθ), where Z is a positive integer and F(x) = Σₙ bₙ exp(inx) has period 2π. Find which measured coefficients can be nonzero and which n contribute to each.

Solution. The true pattern contains the orders nZ, with c(nZ) = bₙ. Equation (4) becomes

C(p) = Σ bₙ exp(i(nZ − p)θ₀),   (13)

summed over those n for which nZ − p is a multiple of N. Let g be the greatest common divisor of N and Z, and put L = N/g. Since g divides both nZ and N, the condition cannot be met unless g divides p. So C(p) = 0 whenever p is not a multiple of g.

If g does divide p, the condition reads

n(Z/g) ≡ p/g (mod L).

The integers Z/g and L have no common factor, so this congruence has one solution modulo L. The contributing n are therefore spaced by L. For p = 0 they are the multiples of L, and the lowest order that shifts the mean is LZ, the least common multiple of N and Z.

The same count appears in the readings themselves, which are yⱼ = F(Zθ₀ + 2π(Z/g)j/L). They repeat after L sites. Within one repeat they visit L equally spaced points of a single period of F, each once.

Problem 8. The temperature above a ring of heater zones

To have a definite F, I assume a model of an electrostatic chuck: a thin ring of radius R with Z equal heater zones side by side in azimuth, all driven equally. Each heater covers a fraction w of its zone, with 0 < w < 1, and one heater is centred on θ = 0. Heat flows along the ring and is lost to a coolant in proportion to the local temperature rise T. Find the steady T(θ), both as a series and in closed form.

Solution. Let κ be the thermal conductivity times the cross section of the ring, H the loss per unit length and unit temperature rise, and P(θ) the heating per unit length. With κ and H constant, the steady balance is

(κ/R²) d²T/dθ² − HT + P = 0.

I define the spreading length ℓ = √(κ/H), and put x = Zθ, λ = Zℓ/R, Q = P/H and T(θ) = F(x). Then

F − λ² d²F/dx² = Q(x).   (14)

On the period −π ≤ x ≤ π, the source is Q = T₀/w for |x| < πw and zero in the gap between heaters. Averaging (14) over a period shows that T₀ is the mean temperature rise.

The coefficient of exp(inx) in Q is T₀ sin(nπw)/(nπw), and the left side of (14) multiplies the nth coefficient of F by 1 + n²λ². Hence

T(θ) = T₀ + Σ Bₙ cos(nZθ),
Bₙ = 2T₀ sin(nπw)/[nπw(1 + n²λ²)],   (15)

summed over n ≥ 1. The Bₙ are signed amplitudes, and bₙ = b₋ₙ = Bₙ/2. They are bounded by a constant times 1/n³, so the coefficients are absolutely summable, as I required.

For the closed form I use the symmetry of F about x = 0 and x = π. Over the heater, F is T₀/w plus a multiple of cosh(x/λ). In the gap it is a multiple of cosh((π − x)/λ). Matching value and slope at x = πw fixes both multiples:

F(x) = (T₀/w)[1 − sinh(π(1 − w)/λ) cosh(x/λ)/sinh(π/λ)]   for 0 ≤ x ≤ πw,
F(x) = (T₀/w) sinh(πw/λ) cosh((π − x)/λ)/sinh(π/λ)   for πw ≤ x ≤ π.   (16)

Both pieces decrease with x. The temperature therefore has Z maxima, at the heater centres, and Z minima, at the gap centres.

Problem 9. Sixteen sites on an 18-zone chuck

Take N = 16 and Z = 18, with site 0 over a heater centre, so that θ₀ = 0. For the model of Problem 8, assume a radius R = 120 mm, a spreading length ℓ = 20 mm, a covered fraction w = 0.7 and a mean rise T₀ = 10 K. All temperatures below are results of this model. What do the sites report?

Solution. The parameters give λ = 3. The greatest common divisor is g = 2, so L = 8. By Problem 7 every odd measured order vanishes and the readings repeat after 8 sites. Equations (2) and (15) give the first eight zone harmonics:

n = 1: order 18 folds to 2, B₁ = 0.736 K
n = 2: order 36 folds to 4, B₂ = −0.117 K
n = 3: order 54 folds to 6, B₃ = 0.0114 K
n = 4: order 72 folds to 8, B₄ = 0.00922 K
n = 5: order 90 folds to 6, B₅ = −0.00805 K
n = 6: order 108 folds to 4, B₆ = 0.00274 K
n = 7: order 126 folds to 2, B₇ = 9.08 × 10⁻⁴ K
n = 8: order 144 folds to 0, B₈ = −0.00187 K

The fundamental of the zones thus appears as order 18 − 16 = 2. For this alias s = +1 and m/m′ = 9, so by Problem 1 a turn of the chuck pattern through β turns it through 9β in the same sense.

From one site to the next, x = 18θ advances by 2π + π/4. The readings are therefore yⱼ = F(πj/4), and (16) gives

y₀ = 10.634 K,
y₁ = y₇ = 10.508 K,
y₂ = y₆ = 10.122 K,
y₃ = y₅ = 9.468 K,
y₄ = 9.153 K,

with the same sequence on sites 8 to 15. The sites trace the profile of one zone, stretched ninefold over half the ring. They show two maxima, at sites 0 and 8, where the true pattern has 18.

The readings are symmetric about site 0, so the C(p) are real and (5) becomes

yⱼ = ȳ + D₂ cos 2θⱼ + D₄ cos 4θⱼ + D₆ cos 6θⱼ + D₈ cos 8θⱼ.

Here Dₚ is twice C(p) for p = 2, 4, 6. For the order N/2 the relation is D₈ = C(8), because that term occurs once among the 16 consecutive values p = −7, …, 8. Writing out the sums that define C(p), I find

ȳ = (y₀ + 2y₁ + 2y₂ + 2y₃ + y₄)/8 = 9.9980 K,
D₂ = [y₀ − y₄ + √2(y₁ − y₃)]/4 = 0.738 K,
D₄ = (y₀ − 2y₂ + y₄)/4 = −0.114 K,
D₆ = [y₀ − y₄ − √2(y₁ − y₃)]/4 = 0.00264 K,
D₈ = (y₀ − 2y₁ + 2y₂ − 2y₃ + y₄)/8 = 0.00973 K.

Equation (13) gives the same numbers from the series. For p = 2 the contributing n are 1, 9, 17, … and −7, −15, …, so

D₂ = B₁ + B₇ + B₉ + B₁₅ + B₁₇ + ….

For the mean, ȳ − T₀ = B₈ + B₁₆ + … = −0.00195 K. The variance of the readings is W = ½(D₂² + D₄² + D₆²) + D₈², and order 2 accounts for 97.6 percent of it. The true coefficient c(2) is zero, since 2 is not a multiple of 18. The whole of D₂ is alias.

Problem 10. Controlling that chuck, and changing its sampling

Apply the controller of Problem 5 to order 2 of these readings. Then find how much false order 2 remains with a second pass of 16 sites, and with a single ring of 15 sites.

Solution. Before control, the true standard deviation around the ring is √V = 0.527 K, from V = ½ Σ Bₙ², and that of the readings is √W = 0.528 K. In (10) I have c(2) = 0 and E = C(2) = D₂/2. The controller therefore lowers W by D₂²/2 and raises V by the same amount. Once it has settled, the readings have a standard deviation of 0.0814 K, while the true one has risen to 0.742 K, which is 1.41 times its starting value. The ring keeps its entire 18-fold ripple and has gained the real harmonic −D₂ cos 2θ.

For the second pass I return to the uncontrolled pattern. By (12) the best turn for separating orders 2 and 18 is δ = π/16, or 11.25 degrees, which makes a ring of 32 sites. Order 18 now folds to 32 − 18 = 14, where the measured amplitude is 0.736 K. The divisor g is still 2, so order 2 is not free of aliases. The congruence of Problem 7 is 9n ≡ 1 (mod 16), solved by n = 9, 25, … and n = −7, −23, …. The false amplitude of order 2 becomes

B₇ + B₉ + B₂₃ + B₂₅ + … = 0.00199 K,

smaller than D₂ by a factor of 371. This amplitude is estimated as (2/32) Σⱼ yⱼ cos 2θⱼ, and cos² 2θⱼ sums to 16 over the 32 sites, so independent reading errors give it a standard deviation of σ/4. For an assumed σ = 0.05 K that is 0.0125 K, which exceeds the remaining alias.

With 15 sites the common divisor is g = 3. By Problem 7 the zone pattern then contributes to the measured orders 0, 3 and 6 and to no others, for any offset and any profile F. At θ₀ = 0, order 18 appears at order 3, with a measured amplitude of 0.748 K. The error of the mean is now B₅ + B₁₀ + … = −0.00780 K, larger in magnitude than with 16 sites. The measured order 2 receives nothing from 18 identical, equally driven zones, because no member of its class (2, 13, 17, 28, …) is a multiple of 3. On the 15-site ring the controller of Problem 5 therefore leaves the pattern unchanged, whereas on the 16-site ring it creates a two-lobed temperature error of amplitude 0.738 K.